**Feynman-Hibbs smearing and its free-energy bound**

The program tests the statement F_cl ≤ F ≤ F_FH, where F is the quantum free energy of a particle of mass m at inverse temperature β. F_cl is its classical value, and F_FH is the classical formula with the potential averaged over a Gaussian of variance σ² = βħ²/(12m). It asserts that the pseudo-inverse of the spring matrix of a ring of P beads gives the variance σ²(1 − 1/P²) about the centroid, and that Jensen's inequality holds at fixed centroid for three beads. Both bounds are asserted against grid diagonalization for a quartic well, a double well and a non-polynomial well, and for the quartic well also at six finite values of P. For the quartic well at high temperature, the gap F_FH − F is asserted to approach its second-cumulant estimate. The output shows the potential truncated after its second derivative giving a free energy below F at all six quartic temperatures; the program asserts this at the highest and the lowest of them. For a harmonic oscillator, 0.9 of the variance is asserted to break the upper bound. At low temperature F_FH rises far above F, so the bound stays valid but becomes weak.

## Numerical verification

```python
"""Feynman-Hibbs effective potential and its free-energy bound.

Result under test: smearing V with a Gaussian of variance
    sigma^2 = beta hbar^2 / (12 m)
and using it in the classical partition function gives F_FH with
    F_classical <= F_exact <= F_FH.
beta: inverse temperature; P: number of imaginary-time slices (beads);
centroid: mean position of the beads. Units: hbar = m = 1, and for the
quartic oscillator V = a x^4 also a = 1.
"""
import numpy as np
from numpy.polynomial.hermite_e import hermegauss

HBAR = 1.0
MASS = 1.0
STEP = 0.05
x = STEP * np.arange(-140, 141)
nodes, weights = hermegauss(80)
weights = weights / weights.sum()


def fh_variance(beta):
    return beta * HBAR**2 / (12 * MASS)


def smear(potential, position, variance):
    """Gaussian average of the potential, from its definition."""
    shifted = position[:, None] + np.sqrt(variance) * nodes[None, :]
    return potential(shifted) @ weights


def classical_free_energy(values, beta):
    prefactor = np.sqrt(MASS / (2 * np.pi * beta * HBAR**2))
    lowest = values.min()
    integral = STEP * np.exp(-beta * (values - lowest)).sum()
    return lowest - np.log(prefactor * integral) / beta


def energy_levels(potential):
    """Eigenvalues of p^2/2m + V in a sinc-function grid basis."""
    index = np.arange(len(x))
    diff = index[:, None] - index[None, :]
    safe = np.where(diff == 0, 1, diff)
    kinetic = np.where(diff == 0, np.pi**2 / 3, 2.0 / safe**2)
    kinetic = kinetic * (-1.0) ** np.abs(diff)
    kinetic *= HBAR**2 / (2 * MASS * STEP**2)
    return np.linalg.eigvalsh(kinetic + np.diag(potential(x)))


def quantum_free_energy(levels, beta):
    boltzmann = np.exp(-beta * (levels - levels[0]))
    return levels[0] - np.log(boltzmann.sum()) / beta


def sliced_free_energy(potential, beta, beads):
    """Free energy of the discretized path integral by matrix products."""
    stiffness = MASS * beads / (beta * HBAR**2)
    kernel = np.sqrt(stiffness / (2 * np.pi)) * np.exp(
        -0.5 * stiffness * (x[:, None] - x[None, :]) ** 2)
    half = np.exp(-beta * potential(x) / (2 * beads))
    transfer = STEP * half[:, None] * kernel * half[None, :]
    trace = np.trace(np.linalg.matrix_power(transfer, beads))
    return -np.log(trace) / beta


def quartic(q):
    return q**4


def double_well(q):
    return (q**2 - 2.0) ** 2


def bumped(q):
    return 0.5 * q**4 + 4.0 * np.exp(-4.0 * q**2)


def ring_matrix(beads):
    eye = np.eye(beads)
    return 2 * eye - np.roll(eye, 1, axis=0) - np.roll(eye, -1, axis=0)


# Bead variance about the centroid, and product of non-zero eigenvalues.
print("Units: hbar = m = a = 1; all energies in the unit so defined")
print("Bead variance about centroid at beta = 1 (pseudo-inverse):")
for beads in (3, 8, 64):
    ring = ring_matrix(beads)
    covariance = np.linalg.pinv(ring) * HBAR**2 / (MASS * beads)
    predicted = fh_variance(1.0) * (1 - 1 / beads**2)
    assert np.allclose(np.diag(covariance), predicted, rtol=1e-9)
    product = np.prod(np.linalg.eigvalsh(ring)[1:])
    assert abs(product / beads**2 - 1) < 1e-8
    print(f"  P = {beads:2d}: variance = {covariance[0, 0]:.6f}")
print(f"  limit beta hbar^2/(12 m) = {fh_variance(1.0):.6f}")

# Jensen's inequality at fixed centroid for three beads, by quadrature.
beta = 1.0
eigenvalues, modes = np.linalg.eigh(ring_matrix(3))
spread = np.sqrt(beta * HBAR**2 / (3 * MASS * eigenvalues[1:]))
first, second = np.meshgrid(nodes, nodes, indexing="ij")
pair_weight = np.outer(weights, weights)
deviation = [modes[j, 1] * spread[0] * first + modes[j, 2] * spread[1] * second
             for j in range(3)]
path_average = np.array([
    (pair_weight * np.exp(-beta / 3 * sum(quartic(c + d) for d in deviation))
     ).sum() for c in x])
smeared_three = smear(quartic, x, fh_variance(beta) * (1 - 1 / 9))
central = np.abs(x) <= 2.0
jensen_side = np.exp(-beta * smeared_three)
assert np.all(path_average[central] > jensen_side[central])
free_from_centroid = -np.log(
    np.sqrt(MASS / (2 * np.pi * beta * HBAR**2)) * STEP * path_average.sum()
) / beta
assert abs(free_from_centroid - sliced_free_energy(quartic, beta, 3)) < 1e-6
middle = len(x) // 2
print("Three beads, centroid at 0, beta = 1 (dimensionless):")
print(f"  average of exponential = {path_average[middle]:.6f}")
print(f"  exponential of average = {jensen_side[middle]:.6f}")

# The inequality at finite P, and convergence to the exact free energy.
quartic_levels = energy_levels(quartic)
exact_one = quantum_free_energy(quartic_levels, beta)
classical_one = classical_free_energy(quartic(x), beta)
print("Quartic, beta = 1: P, F_P, smeared bound at the same P")
sliced = {}
for beads in (2, 3, 4, 8, 32, 64):
    sliced[beads] = sliced_free_energy(quartic, beta, beads)
    variance = fh_variance(beta) * (1 - 1 / beads**2)
    bound = classical_free_energy(smear(quartic, x, variance), beta)
    assert classical_one < sliced[beads] < bound
    print(f"  {beads:2d}  {sliced[beads]:.6f}  {bound:.6f}")
error_ratio = (sliced[32] - exact_one) / (sliced[64] - exact_one)
assert abs(sliced[64] - exact_one) < 1e-3
assert 3.8 < error_ratio < 4.2
print(f"  error ratio P=32 to P=64 = {error_ratio:.3f}")

# Main example: quartic oscillator over a range of temperatures.
print(f"Quartic ground-state energy = {quartic_levels[0]:.6f}")
print("beta  sigma^2   F_class    F_exact    F_FH       F_truncated")
for beta in (0.25, 0.5, 1.0, 2.0, 4.0, 8.0):
    variance = fh_variance(beta)
    smeared = smear(quartic, x, variance)
    closed_form = x**4 + 6 * variance * x**2 + 3 * variance**2
    assert np.allclose(smeared, closed_form, rtol=1e-9, atol=1e-9)
    f_class = classical_free_energy(quartic(x), beta)
    f_exact = quantum_free_energy(quartic_levels, beta)
    f_fh = classical_free_energy(smeared, beta)
    truncated = quartic(x) + 0.5 * variance * 12 * x**2
    f_trunc = classical_free_energy(truncated, beta)
    assert f_class < f_exact < f_fh
    if beta in (0.25, 8.0):
        assert f_trunc < f_exact
    print(f"{beta:4.2f}  {variance:.6f}  {f_class:9.6f}  {f_exact:9.6f}"
          f"  {f_fh:9.6f}  {f_trunc:9.6f}")

# Leading size of the gap from the second cumulant.
print("High-temperature gap: beta, F_FH - F, cumulant estimate, ratio")
ratios = []
for beta in (0.1, 0.05):
    smeared = smear(quartic, x, fh_variance(beta))
    gap = (classical_free_energy(smeared, beta)
           - quantum_free_energy(quartic_levels, beta))
    density = np.exp(-beta * quartic(x))
    curvature_sq = (density * (12 * x**2) ** 2).sum() / density.sum()
    estimate = beta**3 * HBAR**4 * curvature_sq / (2880 * MASS**2)
    assert abs(estimate / (beta**2 / 80) - 1) < 1e-6
    ratios.append(gap / estimate)
    print(f"  {beta:.2f}  {gap:.4e}  {estimate:.4e}  {ratios[-1]:.4f}")
assert abs(ratios[1] - 1) < 0.03
assert abs(ratios[1] - 1) < abs(ratios[0] - 1)

# Two further potentials, one of them not a polynomial.
print("Other potentials: beta, F_class, F_exact, F_FH")
for name, potential in (("double well (x^2-2)^2", double_well),
                        ("x^4/2 + 4 exp(-4x^2)", bumped)):
    levels = energy_levels(potential)
    print(" ", name)
    for beta in (0.25, 1.0, 4.0):
        f_class = classical_free_energy(potential(x), beta)
        f_exact = quantum_free_energy(levels, beta)
        f_fh = classical_free_energy(
            smear(potential, x, fh_variance(beta)), beta)
        assert f_class < f_exact < f_fh
        print(f"  {beta:4.2f}  {f_class:9.6f}  {f_exact:9.6f}  {f_fh:9.6f}")

# Harmonic oscillator: closed forms, and failure of a smaller variance.
omega, beta = 2.0, 1.0
u = beta * HBAR * omega


def harmonic(q):
    return 0.5 * MASS * omega**2 * q**2


f_exact = quantum_free_energy(energy_levels(harmonic), beta)
f_fh = classical_free_energy(smear(harmonic, x, fh_variance(beta)), beta)
f_less = classical_free_energy(
    smear(harmonic, x, 0.9 * fh_variance(beta)), beta)
assert abs(f_exact - np.log(2 * np.sinh(u / 2)) / beta) < 1e-8
assert abs(f_fh - (np.log(u) + u**2 / 24) / beta) < 1e-8
assert f_less < f_exact < f_fh
print(f"Harmonic, omega = {omega:.1f}, beta = {beta:.1f}:")
print(f"  F_exact = {f_exact:.6f}, F_FH = {f_fh:.6f}")
print(f"  F with 0.9 of the variance = {f_less:.6f}")

print("all tests passed")
```

It prints:

```
Units: hbar = m = a = 1; all energies in the unit so defined
Bead variance about centroid at beta = 1 (pseudo-inverse):
  P =  3: variance = 0.074074
  P =  8: variance = 0.082031
  P = 64: variance = 0.083313
  limit beta hbar^2/(12 m) = 0.083333
Three beads, centroid at 0, beta = 1 (dimensionless):
  average of exponential = 0.984292
  exponential of average = 0.983674
Quartic, beta = 1: P, F_P, smeared bound at the same P
   2  0.430041  0.453624
   3  0.459094  0.478390
   4  0.470879  0.487126
   8  0.483458  0.495586
  32  0.487714  0.498237
  64  0.487932  0.498369
  error ratio P=32 to P=64 = 3.995
Quartic ground-state energy = 0.667986
beta  sigma^2   F_class    F_exact    F_FH       F_truncated
0.25  0.020833  -2.862630  -2.778636  -2.777879  -2.779181
0.50  0.041667  -0.391594  -0.273872  -0.270993  -0.276201
1.00  0.083333   0.324063   0.488005   0.498413   0.477580
2.00  0.166667   0.421962   0.652226   0.691228   0.607894
4.00  0.333333   0.340946   0.667735   0.862883   0.529550
8.00  0.666667   0.235456   0.667986   1.723940   0.390606
High-temperature gap: beta, F_FH - F, cumulant estimate, ratio
  0.10  1.2398e-04  1.2500e-04  0.9918
  0.05  3.1159e-05  3.1250e-05  0.9971
Other potentials: beta, F_class, F_exact, F_FH
  double well (x^2-2)^2
  0.25  -3.202834  -3.081569  -3.079694
  1.00   0.625937   1.101933   1.162133
  4.00   0.516718   1.670817   2.416414
  x^4/2 + 4 exp(-4x^2)
  0.25  -2.616686  -2.523674  -2.522618
  1.00   1.034647   1.420206   1.456494
  4.00   0.967063   1.918061   2.329488
Harmonic, omega = 2.0, beta = 1.0:
  F_exact = 0.854587, F_FH = 0.859814
  F with 0.9 of the variance = 0.843147
all tests passed
```
